# Flexural phonon scattering: mirror symmetry and the perpendicular field: a numerical check

```python
"""Result under test: a horizontal mirror forbids intraband coupling linear in a
flexural displacement h; an outside perpendicular field F gives the coupling e*F*h
at long wavelength before screening, and hence a mobility limit proportional to
1/F^2 from this one-phonon process alone.
Part 1 (eV, angstrom): electron in a chain of Gaussian atoms, x along the layer,
z across it. A layer is a list of (depth, height, x position) repeated in each cell.
Part 2 (eV, nm): thermal membrane with bending rigidity, tension and screening.
Correlator means area * <|matrix element|^2>, in eV^2 nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded

# ---------------- Part 1: microscopic model, eV and angstrom ----------------
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20
CELL, WIDTH_X, WIDTH_Z = 3.0, 0.8, 1.0
HALF_BOX, NZ, K_MAX = 8.0, 32, 7.2
FIELD = 0.01
# Positions 0 and CELL/2 keep the in-plane mirror, so all matrices are real.
FLAT = [(15.0, 0.0, 0.0)]
STAGGERED = [(15.0, 0.0, 0.0), (5.0, 1.2, CELL / 2)]
COLUMN = [(15.0, 0.0, 0.0), (5.0, 1.2, 0.0)]
index = np.arange(1, NZ + 1)
z = -HALF_BOX + 2 * HALF_BOX * index / (NZ + 1)
sines = np.sqrt(2 / (NZ + 1)) * np.sin(np.pi * np.outer(index, index) / (NZ + 1))
kinetic_z = sines @ np.diag(KIN * (np.pi * index / (2 * HALF_BOX))**2) @ sines.T


def waves(k, cells=1):
    step = 2 * np.pi / (cells * CELL)
    trial = k + step * np.arange(-5 * cells, 5 * cells + 1)
    return trial[np.abs(trial) < K_MAX]


def solve(k, field, layer=FLAT, cells=1, height=0.0, count=None):
    """Bloch states; an atom at x is raised by height*cos(2 pi x/(cells*CELL))."""
    wave = waves(k, cells)
    n = len(wave)
    difference = wave[:, None] - wave[None, :]
    envelope = WIDTH_X * np.sqrt(2 * np.pi) / (cells * CELL) \
        * np.exp(-difference**2 * WIDTH_X**2 / 2)
    potential = np.zeros((n, n, NZ))
    for j in range(cells):
        for depth, z0, x0 in layer:
            position = j * CELL + x0
            lift = height * np.cos(2 * np.pi * position / (cells * CELL))
            phase = np.cos(difference * position)
            profile = -depth * np.exp(-(z - z0 - lift)**2 / (2 * WIDTH_Z**2))
            potential += (envelope * phase)[:, :, None] * profile
    h = np.zeros((n, NZ, n, NZ))
    for i in range(NZ):
        h[:, i, :, i] = potential[:, :, i]
    for a in range(n):
        h[a, :, a, :] += kinetic_z + np.diag(KIN * wave[a]**2 + field * z)
    h = h.reshape(n * NZ, n * NZ)
    limits = None if count is None else [0, count - 1]
    energy, vector = eigh(h, subset_by_index=limits)
    return energy, vector.T.reshape(-1, n, NZ)


def displacement_operator(k_bra, k_ket, layer=FLAT, direction="z"):
    """Change of lattice potential per unit displacement exp(iqX) of atoms at X."""
    difference = waves(k_bra)[:, None] - waves(k_ket)[None, :]
    envelope = WIDTH_X * np.sqrt(2 * np.pi) / CELL \
        * np.exp(-difference**2 * WIDTH_X**2 / 2)
    total = 0
    for depth, z0, x0 in layer:
        phase = np.cos((difference - (k_bra - k_ket)) * x0)
        well = -depth * np.exp(-(z - z0)**2 / (2 * WIDTH_Z**2))
        if direction == "z":
            total = total + (envelope * phase)[:, :, None] * well * (z - z0) / WIDTH_Z**2
        else:  # the common factor -i is dropped; only magnitudes are used
            total = total + (difference * envelope * phase)[:, :, None] * well
    return total


def element(bra, operator, ket):
    return np.einsum("az,abz,bz->", bra, operator, ket)


def intraband(q, field, layer=FLAT, direction="z"):
    """Magnitude for scattering from -q/2 to +q/2 in the lowest band."""
    ket = solve(-q / 2, field, layer, count=1)[1][0]
    bra = solve(q / 2, field, layer, count=1)[1][0]
    return abs(element(bra, displacement_operator(q / 2, -q / 2, layer, direction), ket))


def parity(state):
    return np.sum(state * state[:, ::-1])


CELLS = 6
q_wave = 2 * np.pi / (CELLS * CELL)
for k_test in (0.0, 0.2, 0.5, 0.8):
    assert abs(parity(solve(k_test, 0.0, count=1)[1][0]) - 1) < 1e-9
forbidden = intraband(q_wave, 0.0)
in_plane = intraband(q_wave, 0.0, direction="x")
ket = solve(-q_wave / 2, 0.0, count=1)[1][0]
upper = solve(q_wave / 2, 0.0)[1]
odd_state = next(s for s in upper if parity(s) < -0.9)
interband = abs(element(odd_state, displacement_operator(q_wave / 2, -q_wave / 2), ket))
assert forbidden < 1e-9 and in_plane > 1e-2 and interband > 1e-1

# Parity mixing by the field, summed over all unperturbed states at k = 0.
energies, states = solve(0.0, 0.0)
pushed = np.einsum("abz,bz->az", displacement_operator(0.0, 0.0), states[0])
force_elements = np.einsum("naz,az->n", states[1:], pushed)
field_elements = np.einsum("naz,az->n", states[1:], FIELD * z * states[0])
mixing_sum = 2 * np.sum(force_elements * field_elements / (energies[0] - energies[1:]))
odd_weight = (1 - parity(solve(0.0, FIELD, count=1)[1][0])) / 2
coupling_zero = intraband(0.0, FIELD)
coupling_strong = intraband(0.0, 5 * FIELD)
assert abs(mixing_sum / FIELD - 1) < 1e-4
assert abs(coupling_zero / FIELD - 1) < 1e-4
assert abs(coupling_strong / (5 * FIELD) - 1) < 1e-4
deviation = [intraband(q, FIELD) / FIELD - 1 for q in (0.04, 0.08)]
assert abs(deviation[1] / deviation[0] - 4) < 0.3

# Layers without the mirror, but without an outside force. Atoms move only vertically
# here; in a bending wave their sideways motion adds a term of the same order, q^2,
# which can be much larger.
asym_zero, *asym = [intraband(q, 0.0, STAGGERED) for q in (0.0, 0.04, 0.08)]
column_zero, *column = [intraband(q, 0.0, COLUMN) for q in (0.0, 0.04, 0.08)]
assert max(asym_zero, column_zero) < 1e-5, (asym_zero, column_zero)
assert abs(asym[1] / asym[0] - 4) < 0.3, (asym_zero, asym)

# Frozen flexural wave: level splitting by direct diagonalization.
HEIGHT = 0.02
level = solve(q_wave / 2, FIELD, cells=CELLS, height=HEIGHT, count=2)[0]
split_field = level[1] - level[0]
level = solve(q_wave / 2, 0.0, cells=CELLS, height=HEIGHT, count=2)[0]
split_mirror = level[1] - level[0]
coupling_wave = intraband(q_wave, FIELD)
assert abs(split_field / (HEIGHT * coupling_wave) - 1) < 5e-3
assert split_mirror < 1e-8
second_order = []
for lift in (0.1, 0.2):
    level = solve(0.0, 0.0, cells=CELLS, height=lift, count=3)[0]
    second_order.append(level[2] - level[1])
second_ratio = second_order[1] / second_order[0]
assert abs(second_ratio - 4) < 0.2, second_order

# ---------------- Part 2: suspended membrane, eV and nm ----------------
T, MASS, RIGIDITY, TENSION_SI = 300.0, 0.5, 10.0, 0.1
AREAL_MASS, STIFFNESS_SI, DEFORMATION = 3.0e-6, 130.0, 4.0
FIELD_MV, DENSITY_CM, R0, BARRIER = 1.0, 1e10, 4.0, 4.0
VALLEY_SPIN = 4
kT = sc.k * T / sc.e
tension, stiffness = TENSION_SI * 1e-18 / sc.e, STIFFNESS_SI * 1e-18 / sc.e
force = FIELD_MV * 1e8 * 1e-9
density = DENSITY_CM * 1e-14
hb2_m0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
hb2_m = hb2_m0 / MASS
hb2_rho = sc.hbar**2 / (AREAL_MASS * sc.e) * 1e36
q_carrier = sc.e * density * 1e9 / (2 * sc.epsilon_0 * kT)
k_thermal = np.sqrt(2 * kT / hb2_m)
q_tension = np.sqrt(tension / RIGIDITY)


def elastic(q):
    return RIGIDITY * q**4 + tension * q**2


def dielectric(q):
    return 1 + R0 * q + q_carrier / q


def bare(q):
    return force**2 * kT / elastic(q)


def screened(q):
    return bare(q) / dielectric(q)**2


angle = (np.arange(4000) + 0.5) * 2 * np.pi / 4000


def width(energy, correlator):
    """hbar/tau in eV for elastic scattering."""
    k = np.sqrt(2 * energy / hb2_m)
    values = correlator(2 * k * np.sin(angle / 2)) * (1 - np.cos(angle))
    return np.mean(values) / hb2_m


def closed_width(energy):
    k2 = 2 * energy / hb2_m
    return force**2 * kT / (2 * hb2_m * k2 * np.sqrt(tension * (tension + 4 * RIGIDITY * k2)))


def golden_width(energy):
    """Emission and absorption with Bose factors and energy conservation."""
    k, cosine, result = np.sqrt(2 * energy / hb2_m), np.cos(angle), 0.0
    for sign in (1, -1):
        final = np.full_like(angle, k)
        for _ in range(30):
            q = np.sqrt((final - k)**2 + 2 * final * k * (1 - cosine))
            quantum = np.sqrt(hb2_rho * elastic(q))
            slope = hb2_rho * (4 * RIGIDITY * q**3 + 2 * tension * q) / (2 * quantum)
            slope = slope * (final - k * cosine) / q
            jacobian = hb2_m * final - sign * slope
            mismatch = hb2_m * final**2 / 2 - energy - sign * quantum
            final = final - mismatch / jacobian
        assert np.max(np.abs(mismatch)) < 1e-10
        occupation = 1 / np.expm1(quantum / kT) + (sign < 0)
        strength = force**2 * hb2_rho / (2 * quantum) * occupation
        result += np.mean(final / np.abs(jacobian) * strength * (1 - final * cosine / k))
    return result


width_closed, width_golden = closed_width(kT), golden_width(kT)
assert abs(width_golden / width_closed - 1) < 0.02
nodes, weights = np.polynomial.laguerre.laggauss(24)


def mobility(width_function):
    lifetime = sum(w * x / width_function(x * kT) for x, w in zip(nodes, weights))
    return sc.hbar / (MASS * sc.m_e) * lifetime * 1e4


mu_bare = mobility(closed_width)
assert abs(mobility(lambda e: width(e, bare)) / mu_bare - 1) < 1e-3
mu_screened = mobility(lambda e: width(e, screened))
mu_in_plane = mobility(lambda e: width(e, lambda q: DEFORMATION**2 * kT / stiffness + 0 * q))
field_equal = FIELD_MV * np.sqrt(mu_screened / mu_in_plane)

# Screening: Poisson equation across a thin polarizable, conducting sheet.
dz, half = 0.01, 4000
source = np.zeros(2 * half + 1)
source[half - 5:half + 6] = 2 * (R0 * q_tension**2 + q_carrier) / (11 * dz)
bands = np.ones((3, 2 * half + 1)) / dz**2
bands[1] = -2 / dz**2 - q_tension**2 - source
remaining = 1 + solve_banded((1, 1), bands, source)[half]
assert abs(remaining * dielectric(q_tension) - 1) < 0.01

# Two-phonon scattering: potential (DEFORMATION/2)*|grad h|^2, for unrelaxed in-plane
# strain. In a free membrane the strain relaxes, which raises this mobility several times.
radius = np.geomspace(1e-3, 1e2, 500)[:, None]
turn = ((np.arange(240) + 0.5) * 2 * np.pi / 240)[None, :]
px, py = radius * np.cos(turn), radius * np.sin(turn)
area = radius**2 * np.log(radius[1, 0] / radius[0, 0]) * 2 * np.pi / 240


def two_phonon(q):
    rest = np.sqrt((q - px)**2 + py**2)
    dot = px * (q - px) - py**2
    integral = np.sum(area * dot**2 / (elastic(radius) * elastic(rest)))
    return DEFORMATION**2 * kT**2 * integral / (8 * np.pi**2)


rng = np.random.default_rng(7)
GRID, MODE = 96, 8
p_axis = np.fft.fftfreq(GRID, 1 / GRID) * k_thermal / MODE
gx, gy = np.meshgrid(p_axis, p_axis, indexing="ij")
p_size = np.hypot(gx, gy)
p_size[0, 0] = 1.0
sheet_area = (2 * np.pi * MODE / k_thermal)**2
amplitude = np.sqrt(kT / (sheet_area * elastic(p_size)))
amplitude[0, 0] = 0.0
samples = []
for _ in range(20):
    noise = np.fft.fft2(rng.standard_normal((50, GRID, GRID))) / GRID
    slope_x = np.fft.ifft2(1j * gx * noise * amplitude).real * GRID**2
    slope_y = np.fft.ifft2(1j * gy * noise * amplitude).real * GRID**2
    shape = np.fft.fft2(DEFORMATION / 2 * (slope_x**2 + slope_y**2)) / GRID**2
    samples.extend([np.mean(np.abs(shape[:, MODE, 0])**2),
                    np.mean(np.abs(shape[:, 0, MODE])**2)])
sampled = sheet_area * np.mean(samples)
assert abs(sampled / two_phonon(k_thermal) - 1) < 0.10  # sampling and grid cutoff
q_table = np.geomspace(0.01, 15, 35)
pair_table = np.array([two_phonon(q) for q in q_table])
mu_pair = mobility(lambda e: width(e, lambda q: np.interp(q, q_table, pair_table)))


def stiffening(q, stiffness_function):
    """Lowest-order anharmonic addition to the membrane's elastic energy."""
    rest = np.sqrt((q + px)**2 + py**2)
    integral = np.sum(area * np.sin(turn)**4 / stiffness_function(rest))
    return stiffness * kT * q**4 * integral / (4 * np.pi**2)


tensionless = stiffening(1.0, lambda q: RIGIDITY * q**4)
assert abs(tensionless / (3 * stiffness * kT / (16 * np.pi * RIGIDITY)) - 1) < 0.03
anharmonic = stiffening(q_tension, elastic) / elastic(q_tension)
phonon_max = np.sqrt(hb2_rho * elastic(2 * k_thermal))
filling = density * 2 * np.pi * hb2_m / (VALLEY_SPIN * kT)
emission = 2 * quad(lambda s: np.sqrt(2 * max(BARRIER - force * s, 0) / hb2_m0),
                    0, BARRIER / force)[0]

print("MICROSCOPIC MODEL")
print(f"cell length {CELL:.1f} angstrom; atom depth {FLAT[0][0]:.1f} eV")
print(f"atom widths x, z: {WIDTH_X:.1f}, {WIDTH_Z:.1f} angstrom")
print(f"field force eF: {FIELD:.3f} eV/angstrom")
print(f"flexural wave q: {q_wave:.4f} 1/angstrom")
print(f"no field, flexural intraband: {forbidden:.1e} eV/angstrom")
print(f"no field, in-plane intraband: {in_plane:.3f} eV/angstrom")
print(f"no field, flexural even-to-odd: {interband:.3f} eV/angstrom")
print(f"odd weight mixed in by field: {odd_weight:.2e}")
print(f"parity-mixing sum / eF: {mixing_sum / FIELD:.6f}")
print(f"coupling / eF at q=0: {coupling_zero / FIELD:.6f}")
print(f"same at five times the field: {coupling_strong / (5 * FIELD):.6f}")
print(f"coupling/eF - 1 at q=0.04 1/angstrom: {deviation[0]:.3e}")
print(f"coupling/eF - 1 at q=0.08 1/angstrom: {deviation[1]:.3e}")
print(f"asymmetric layers, vertical motion only: extra atom depth {STAGGERED[1][0]:.1f} eV")
print(f"  extra atom height: {STAGGERED[1][1]:.1f} angstrom")
print(f"  staggered: extra atom at x = {STAGGERED[1][2]:.1f} angstrom")
print(f"  staggered, no field, q=0: {asym_zero:.1e} eV/angstrom")
print(f"  staggered, no field, q=0.04: {asym[0]:.3e} eV/angstrom")
print(f"  staggered, no field, q=0.08: {asym[1]:.3e} eV/angstrom")
print(f"  column (x = 0), no field, q=0: {column_zero:.1e} eV/angstrom")
print(f"  column, no field, q=0.04: {column[0]:.3e} eV/angstrom")
print(f"  column, no field, q=0.08: {column[1]:.3e} eV/angstrom")
print(f"frozen wave height: {HEIGHT:.2f} angstrom; cells: {CELLS}")
print(f"splitting with field: {split_field:.4e} eV")
print(f"height * coupling: {HEIGHT * coupling_wave:.4e} eV")
print(f"same splitting without field: {split_mirror:.1e} eV")
print(f"second-order splitting, height 0.1 angstrom: {second_order[0]:.3e} eV")
print(f"its ratio when height doubles: {second_ratio:.3f}")
print("SUSPENDED MONOLAYER, ROUGH 2H-MoS2 REGIME")
print(f"temperature {T:.0f} K; kT {kT:.5f} eV; mass {MASS:.2f} m_e")
print(f"rigidity {RIGIDITY:.1f} eV; tension {TENSION_SI:.2f} N/m")
print(f"areal mass {AREAL_MASS:.1e} kg/m2; stiffness {STIFFNESS_SI:.0f} N/m")
print(f"deformation potential: {DEFORMATION:.1f} eV")
print(f"field {FIELD_MV:.1f} MV/cm; force eF {force:.3f} eV/nm")
print(f"carrier density {DENSITY_CM:.0e} 1/cm2; r0 {R0:.1f} nm")
print(f"thermal k {k_thermal:.4f} 1/nm; tension q {q_tension:.4f} 1/nm")
print(f"carrier screening q_s: {q_carrier:.4f} 1/nm")
print(f"screening factor at tension q: {dielectric(q_tension):.3f}")
print(f"hbar/tau at E=kT, closed form: {width_closed:.4e} eV")
print(f"hbar/tau at E=kT, golden rule: {width_golden:.4e} eV")
print(f"flexural mobility, unscreened: {mu_bare:.0f} cm2/Vs")
print(f"flexural mobility, screened: {mu_screened:.0f} cm2/Vs")
print(f"in-plane acoustic mobility: {mu_in_plane:.0f} cm2/Vs")
print(f"field for equal mobilities, ignoring membrane softening by the field: {field_equal:.2f} MV/cm")
print("SIZE OF NEGLECTED EFFECTS")
print(f"two-phonon flexural mobility, in-plane strain unrelaxed: {mu_pair:.0f} cm2/Vs")
print(f"sampled/integrated two-phonon strength: {sampled / two_phonon(k_thermal):.3f}")
print(f"anharmonic stiffening at tension q: {100 * anharmonic:.1f} percent")
print(f"largest phonon energy at E=kT: {phonon_max:.2e} eV")
print(f"transport width / kT, unscreened (full level width is far larger): {width_closed / kT:.4f}")
print(f"band-edge filling n/N: {filling:.2e}")
print(f"field-emission barrier {BARRIER:.1f} eV; exponent {emission:.0f}")
print("no test failed")
```

Printed output:

```
MICROSCOPIC MODEL
cell length 3.0 angstrom; atom depth 15.0 eV
atom widths x, z: 0.8, 1.0 angstrom
field force eF: 0.010 eV/angstrom
flexural wave q: 0.3491 1/angstrom
no field, flexural intraband: 1.2e-14 eV/angstrom
no field, in-plane intraband: 1.785 eV/angstrom
no field, flexural even-to-odd: 3.288 eV/angstrom
odd weight mixed in by field: 1.80e-06
parity-mixing sum / eF: 0.999999
coupling / eF at q=0: 0.999999
same at five times the field: 0.999999
coupling/eF - 1 at q=0.04 1/angstrom: -3.209e-04
coupling/eF - 1 at q=0.08 1/angstrom: -1.280e-03
asymmetric layers, vertical motion only: extra atom depth 5.0 eV
  extra atom height: 1.2 angstrom
  staggered: extra atom at x = 1.5 angstrom
  staggered, no field, q=0: 2.3e-07 eV/angstrom
  staggered, no field, q=0.04: 3.945e-04 eV/angstrom
  staggered, no field, q=0.08: 1.578e-03 eV/angstrom
  column (x = 0), no field, q=0: 2.5e-07 eV/angstrom
  column, no field, q=0.04: 2.165e-06 eV/angstrom
  column, no field, q=0.08: 7.890e-06 eV/angstrom
frozen wave height: 0.02 angstrom; cells: 6
splitting with field: 1.9531e-04 eV
height * coupling: 1.9530e-04 eV
same splitting without field: 5.2e-14 eV
second-order splitting, height 0.1 angstrom: 1.206e-03 eV
its ratio when height doubles: 3.985
SUSPENDED MONOLAYER, ROUGH 2H-MoS2 REGIME
temperature 300 K; kT 0.02585 eV; mass 0.50 m_e
rigidity 10.0 eV; tension 0.10 N/m
areal mass 3.0e-06 kg/m2; stiffness 130 N/m
deformation potential: 4.0 eV
field 1.0 MV/cm; force eF 0.100 eV/nm
carrier density 1e+10 1/cm2; r0 4.0 nm
thermal k 0.5825 1/nm; tension q 0.2498 1/nm
carrier screening q_s: 0.0350 1/nm
screening factor at tension q: 2.139
hbar/tau at E=kT, closed form: 8.3991e-04 eV
hbar/tau at E=kT, golden rule: 8.3991e-04 eV
flexural mobility, unscreened: 9040 cm2/Vs
flexural mobility, screened: 51077 cm2/Vs
in-plane acoustic mobility: 692 cm2/Vs
field for equal mobilities, ignoring membrane softening by the field: 8.59 MV/cm
SIZE OF NEGLECTED EFFECTS
two-phonon flexural mobility, in-plane strain unrelaxed: 42942 cm2/Vs
sampled/integrated two-phonon strength: 0.968
anharmonic stiffening at tension q: 5.0 percent
largest phonon energy at E=kT: 6.68e-04 eV
transport width / kT, unscreened (full level width is far larger): 0.0325
band-edge filling n/N: 9.26e-04
field-emission barrier 4.0 eV; exponent 546
no test failed
```
